# Equality of two Born charge formulas with ultrasoft and PAW augmentation, part 2

For a one-dimensional crystal with ultrasoft or PAW augmentation, two Born charges are compared: $Z^P=dp/d\lambda|_{\mathcal E=0}$ and $Z^F=d\Phi_\lambda/d\mathcal E|_{\mathcal E=0}$ at fixed positions. Here $\lambda=\tau_s$ moves one atom with its images, $p=\sum_sZ_s\tau_s-fX$, $F=E_{\rm KS}-\mathcal Ep$, and $\Phi_\lambda=-dF/d\lambda$ on the stationary branch. Hartree atomic units; cell length $a$, ionic charges $Z_s$, zone average $\langle\cdot\rangle_k$, $N_v$ bands of occupation $f$, $\sum_sZ_s=fN_v$. Periodic orbitals $u_n$ are $S$-orthonormal, with Wannier functions $w_n$.

Projectors $\beta_i$ (Bloch sums $\beta_i^k$) and augmentation functions $Q_{ij}$ (charge $q_{ij}$, dipole $d_{ij}$, transform $\hat Q_{ij}$) give

$$\partial_k\langle\beta_i^k| = \langle\beta_i'^k| + i\tau\langle\beta_i^k|,\qquad \langle\beta_i'^k|u\rangle \equiv i\int\beta_i(y-\tau)\,(y-\tau)\,e^{iky}u(y)\,dy. \tag{1}$$

$$S = 1+\sum_{R,ij}|\beta_{iR}\rangle q_{ij}\langle\beta_{jR}|,\qquad \tilde x = x+\sum_{R,ij}|\beta_{iR}\rangle\,[d_{ij}+(\tau+R)q_{ij}]\,\langle\beta_{jR}|, \tag{3}$$

$$W_k = \sum_{ij}|\beta_i^k\rangle\big[q_{ij}\langle\beta_j'^k|-i\,d_{ij}\langle\beta_j^k|\big],\qquad \partial_kS_k = W_k+W_k^\dagger,\qquad (\tilde x-Sx)_k = iW_k. \tag{5}$$

$W_k=\partial_{k'}K(k,k')|_{k'=k}$, $K(k,k')=1+\sum_{ij}|\beta_i^k\rangle\hat Q_{ij}(k'-k)e^{-i(k'-k)\tau}\langle\beta_j^{k'}|$.

With $\Gamma_k=\sum_n|u_n\rangle\langle u_n|$, the density is $N=\mathcal N[\Gamma]=(n,\rho)$, $\rho_{ij}=f\langle\langle\beta_j^k|\Gamma_k|\beta_i^k\rangle\rangle_k$, $n=f\langle\Gamma_k(x,x)\rangle_k+\sum_{R,ij}\rho_{ij}Q_{ij}(x-\tau-R)$. Potentials $V=(v,D^1)$ have $(V,N)=\int_{\rm cell}vn\,dx+\sum_{ij}D^1_{ij}\rho_{ij}$, $\hat O_k[V]=v+\sum_{ij}|\beta_i^k\rangle[\int vQ_{ij}(x-\tau)\,dx+D^1_{ij}]\langle\beta_j^k|$, and

$$(V,\mathcal N[\Gamma]) = f\langle\operatorname{tr}\hat O_k[V]\,\Gamma_k\rangle_k. \tag{4}$$

$E_{\rm KS}=f\langle\sum_n\langle u_n|h_k|u_n\rangle\rangle_k+(V_{\rm ion},N)+E_{\rm Hxc}[N]+E_{\rm ii}$, $h_k=\tfrac12(-i\partial_x+k)^2+\sum|\beta_i^k\rangle D^0_{ij}\langle\beta_j^k|$, $V_{\rm ion}=(v_{\rm ion},0)$, $V_{\rm eff}=V_{\rm ion}+V_{\rm Hxc}$, $\delta V_{\rm Hxc}=\mathcal K\,\delta N$, $H=h+\hat O[V_{\rm eff}]$, $\delta E_{\rm KS}=f\langle\operatorname{tr}H\,\delta\Gamma\rangle_k$. At zero field $Hu_n=\varepsilon_nSu_n$.

Assumptions: (A1) $S$ positive definite; (A2) gap at every $k$, smooth periodic gauge; (A3) $E_{\rm Hxc}[N]$ twice differentiable, no explicit position dependence, $\mathcal K$ symmetric; (A4) unique self-consistent response.

**Lemma 2.** With $\xi_n=(S\partial_k+W)u_n$, $\mathcal X=i(S\partial_k+W)$: (a) $X=\langle\sum_n\langle u_n|i\xi_n\rangle\rangle_k$; (b) $\mathcal X$ is Hermitian under the zone average, $\delta X=\langle\sum_n2\operatorname{Re}\langle\delta u_n|i\xi_n\rangle\rangle_k$; (c) $A_{mn}=\langle u_m|i\xi_n\rangle$ is Hermitian.

**Lemma 3.** On $N_k$ points $k_j$, $b=2\pi/(N_ka)$, with occupied columns $U_j$, $M_j=U_j^\dagger K(k_j,k_{j+1})U_{j+1}$, $X_{N_k}=-(a/2\pi)\sum_j\operatorname{Im}\ln\det M_j=X+c_2b^2+c_4b^4+\dots$ modulo $a$, up to exponentially small terms.

$P_v=\sum_n|u_n\rangle\langle u_n|S$, $P_c=1-P_v$, $L_n=H-\varepsilon_nS$; $P_c^\dagger L_n=L_nP_c$, $P_c^\dagger Su_n=0$, $\langle u_n|SP_c=0$.

Superscripts $\lambda,\mathcal E$ are first derivatives at $\mathcal E=0$, explicit on $S,W,\beta,h$; $\beta_i^\lambda=-\partial_x\beta_i$ on the moved atom, otherwise zero. $S^\lambda_{mn}=\langle u_m|S^\lambda|u_n\rangle$, $W_{mn}=\langle u_m|W|u_n\rangle$.

**Lemma 4.** Let the frame satisfy $Hu_n = \sum_mSu_m\Lambda_{mn}$ for all values of a parameter $\mu$, with $\Lambda_{mn} = \varepsilon_n\delta_{mn}$ at the point considered, and let primes denote total $\mu$-derivatives. Then

$$L_nP_cu_n' = -P_c^\dagger(H'-\varepsilon_nS')u_n,\qquad \alpha+\alpha^\dagger = -\big(\langle u_m|S'|u_n\rangle\big),\qquad \alpha_{mn} = \langle u_m|S|u_n'\rangle. \tag{7}$$

*Proof.* Differentiation gives $H'u_n+Hu_n' = \varepsilon_nS'u_n+\varepsilon_nSu_n'+\sum_mSu_m\Lambda'_{mn}$. The operator $P_c^\dagger$ removes the last term and turns $P_c^\dagger L_nu_n'$ into $L_nP_cu_n'$. The second relation is the derivative of $\langle u_m|S|u_n\rangle = \delta_{mn}$. $\square$

No denominators between occupied levels appear, so degeneracies inside the occupied manifold are allowed.

For $\mu = k$ the potential is fixed. With $D = D^0+\int v_{\rm eff}Q+D^1_{\rm Hxc}$ the full nonlocal matrix, (1) gives $\partial_kH = -i\partial_x+k+\sum(|\beta_i'^k\rangle D_{ij}\langle\beta_j^k|+|\beta_i^k\rangle D_{ij}\langle\beta_j'^k|)$; the terms $-i\tau$ from the ket and $+i\tau$ from the bra cancel because $D$ couples projectors of one atom. Equation (7) then determines $P_c\partial_ku_n$.

For $\mu = \lambda$ the anti-Hermitian part of $\alpha$ is a gauge change and is set to zero:

$$u_n^\lambda = y_n-\tfrac12\sum_mu_mS^\lambda_{mn},\qquad y_n = P_cu_n^\lambda. \tag{8}$$

The density matrix changes by $\Gamma^\lambda = \Gamma^\lambda_c+\Gamma^\lambda_v$, with $\Gamma_c^\lambda = \sum_n(|y_n\rangle\langle u_n|+|u_n\rangle\langle y_n|)$ and $\Gamma_v^\lambda = \sum|u_m\rangle(\alpha+\alpha^\dagger)_{mn}\langle u_n| = -\sum|u_m\rangle S^\lambda_{mn}\langle u_n|$. The map $\mathcal N$ itself moves, so

$$N^\lambda = N_c^\lambda+N_0^\lambda,\qquad N_c^\lambda = \mathcal N[\Gamma_c^\lambda],\qquad N_0^\lambda = N_v^\lambda+N_x^\lambda,\qquad N_v^\lambda = \mathcal N[\Gamma_v^\lambda],\qquad N_x^\lambda = (\partial_\lambda\mathcal N)[\Gamma].$$

The explicit part has $\rho^x_{ij} = f\langle\langle\beta_j^\lambda|\Gamma|\beta_i\rangle+\langle\beta_j|\Gamma|\beta_i^\lambda\rangle\rangle_k$ and $n^x = \sum\rho^x_{ij}Q_{ij}-\sum_{ij\in s}\rho_{ij}\,\partial_xQ_{ij}$, lattice sums understood. The part $N_0^\lambda$ is known from the ground state alone. The electron number is conserved: taking $V = (1,0)$ in (4), for which $\hat O = S$, the conduction part gives $2f\operatorname{Re}\langle u|S|y\rangle = 0$, the occupied part gives $-f\langle\operatorname{tr}(S^\lambda_{mn})\rangle_k$, and the explicit part, by the $\lambda$-derivative of (4), gives $+f\langle\operatorname{tr}(S^\lambda_{mn})\rangle_k$.

The Hamiltonian changes by $H^\lambda = H_b^\lambda+\hat O[V^\lambda]$, where $V^\lambda = \mathcal KN^\lambda$ and the bare part is the derivative at fixed $V_{\rm Hxc}$,

$$H_b^\lambda = h^\lambda+\hat O[V_{\rm ion}^\lambda]+(\partial_\lambda\hat O)[V_{\rm eff}] = v_{\rm ion}^\lambda+\sum|\beta_i\rangle D^\lambda_{ij}\langle\beta_j|+\sum\big(|\beta_i^\lambda\rangle D_{ij}\langle\beta_j|+{\rm h.c.}\big),$$

with $D^\lambda_{ij} = \int v_{\rm ion}^\lambda Q_{ij}-\int v_{\rm eff}\,\partial_xQ_{ij}$, the last term present only on the moved atom. With $r_n = (H_b^\lambda-\varepsilon_nS^\lambda)u_n$, equation (7) becomes

$$L_ny_n = -P_c^\dagger\big(r_n+\hat O[V^\lambda]u_n\big). \tag{9}$$

The program compares both components of the self-consistent $N^\lambda$ with central differences of the self-consistent density of the displaced chain, to $10^{-5}$, and checks that its $G=0$ component vanishes.

## Polarization per displacement

**Lemma 5.** $Z^P = Z_s-\Pi^P-fC$, where

$$\Pi^P = f\Big\langle\sum_n2\operatorname{Re}\langle y_n|i(SP_c\partial_ku_n+Wu_n)\rangle\Big\rangle_k,$$

$$C = \Big\langle\sum_n\Big[i\langle u_n|S^\lambda P_c\partial_ku_n\rangle+i\langle u_n|W^\lambda|u_n\rangle-i\sum_mS^\lambda_{nm}W_{mn}\Big]\Big\rangle_k. \tag{10}$$

Both are independent of the gauge, $C$ is real, and $C = \langle\sum_n\langle u_n|\mathcal X^\lambda u_n\rangle-\operatorname{tr}(S^\lambda A)\rangle_k$ with $\mathcal X^\lambda = i(S^\lambda\partial_k+W^\lambda)$.

*Proof.* $X$ depends on $\lambda$ through the orbitals and through $\mathcal X$, so Lemma 2(b) gives $dX/d\lambda = \langle\sum_n2\operatorname{Re}\langle u_n^\lambda|i\xi_n\rangle+\sum_n\langle u_n|\mathcal X^\lambda u_n\rangle\rangle_k$. Insert (8). In the conduction part, $\partial_ku_n = P_c\partial_ku_n+P_v\partial_ku_n$, and $\langle y_n|Su_m\rangle = 0$ removes the occupied piece, so $\langle y_n|i\xi_n\rangle = \langle y_n|i(SP_c\partial_ku_n+Wu_n)\rangle$. In the occupied part the bra carries the coefficient $-\tfrac12(S^\lambda_{mn})^* = -\tfrac12S^\lambda_{nm}$, which gives $-\operatorname{Re}\sum_{mn}S^\lambda_{nm}A_{mn} = -\operatorname{tr}(S^\lambda A)$; the trace of a product of two Hermitian matrices is real. This proves $dX/d\lambda = \Pi^P/f+C$ with $C$ in its second form. To reach (10), write

$$\operatorname{tr}(S^\lambda A) = i\sum_{mn}S^\lambda_{nm}\langle u_m|S|\partial_ku_n\rangle+i\sum_{mn}S^\lambda_{nm}W_{mn},$$

$$\sum_ni\langle u_n|S^\lambda\partial_ku_n\rangle = \sum_ni\langle u_n|S^\lambda P_c\partial_ku_n\rangle+i\sum_{mn}S^\lambda_{nm}\langle u_m|S|\partial_ku_n\rangle,$$

the second by inserting $1 = P_c+P_v$. The terms with $\langle u_m|S|\partial_ku_n\rangle$ cancel in the difference, at each $k$. What remains contains only $P_c\partial_ku$, and $P_c\partial_k(U\omega) = (P_c\partial_kU)\omega$ because $P_cU = 0$, so all traces are gauge invariant. $\mathcal X$ is Hermitian under the zone average for every $\lambda$, hence so is $\mathcal X^\lambda$, and $C$ is real. Finally $dp/d\lambda = Z_s-f\,dX/d\lambda$. $\square$

At a single $k$ the three terms of (10) need not be real. With time-reversal symmetry (real $D^0$ and real $\rho_{ij}$, as in the example below) one may take $u_{-k} = u_k^*$; then $S^\lambda_{-k} = (S^\lambda_k)^*$, $W_{-k} = -W_k^*$, $W^\lambda_{-k} = -(W^\lambda_k)^*$ by (1) and (5), and $P_c\partial_ku$ at $-k$ is $-(P_c\partial_ku)^*$, so each term at $-k$ is the complex conjugate of the same term at $k$ and each zone average is real. The program prints the real parts of these averages. The term $C$ is the shift of the electronic centre when the projectors and augmentation functions move and the orbitals are changed only as far as $S$-orthonormality requires.

## Force per field

**Lemma 6.** On the stationary branch, $Hu_n+\mathcal E\,i\xi_n = \sum_mSu_m\Lambda_{mn}$, and the force is

$$\Phi_\lambda = -\partial_\lambda E_{\rm ii}+\mathcal EZ_s-f\Big\langle\sum_n\langle u_n|H_b^\lambda|u_n\rangle+\mathcal E\sum_n\langle u_n|\mathcal X^\lambda u_n\rangle-\sum_{mn}\Lambda_{mn}S^\lambda_{nm}\Big\rangle_k. \tag{11}$$

At $\mathcal E = 0$ the field response can be chosen as $z_n = u_n^{\mathcal E} = P_cz_n$, and with $N^{\mathcal E} = \mathcal N[\sum(|z_n\rangle\langle u_n|+{\rm h.c.})]$ and $V^{\mathcal E} = \mathcal KN^{\mathcal E}$ it obeys

$$L_nz_n = -P_c^\dagger\big(i\xi_n+\hat O[V^{\mathcal E}]u_n\big),\qquad \Lambda^{\mathcal E}_{mn} = A_{mn}+\langle u_m|\hat O[V^{\mathcal E}]|u_n\rangle. \tag{12}$$

*Proof.* Form $\mathcal L = F-f\langle\sum_{mn}\Lambda_{mn}(\langle u_n|S|u_m\rangle-\delta_{nm})\rangle_k$. The coefficient of $\langle\delta u_n|$ is $f[Hu_n+\mathcal Ei\xi_n-\sum_mSu_m\Lambda_{mn}]$, by $\delta E_{\rm KS} = f\langle\operatorname{tr}H\delta\Gamma\rangle_k$ and Lemma 2(b). On the branch, $\mathcal L = F$ and $\mathcal L$ is stationary in the orbitals and multipliers, so $dF/d\lambda$ is the explicit derivative of $\mathcal L$. At fixed orbitals, $\partial_\lambda E_{\rm KS} = f\langle\operatorname{tr}h^\lambda\Gamma\rangle_k+(V^\lambda_{\rm ion},N)+(V_{\rm eff},N_x^\lambda)+\partial_\lambda E_{\rm ii}$, using (A3). Identity (4) turns the second term into $f\langle\operatorname{tr}\hat O[V_{\rm ion}^\lambda]\Gamma\rangle_k$. Differentiating (4) in $\lambda$ at fixed $V$ and $\Gamma$ gives

$$(V,N_x^\lambda) = f\langle\operatorname{tr}(\partial_\lambda\hat O)[V]\,\Gamma\rangle_k, \tag{13}$$

so the three electronic terms add to $f\langle\operatorname{tr}H_b^\lambda\Gamma\rangle_k$. The field terms and the constraint give the rest of (11).

The operator $S$ does not depend on the field, so the derivative of the constraint gives $\alpha+\alpha^\dagger = 0$, and the remaining gauge freedom allows $\alpha = 0$. The map $\mathcal N$ does not depend on the field either, so $N^{\mathcal E}$ has only a conduction part, and $H^{\mathcal E} = \hat O[V^{\mathcal E}]$. The derivative of the stationarity condition at $\mathcal E = 0$ is $\hat O[V^{\mathcal E}]u_n+L_nz_n+i\xi_n = \sum_mSu_m\Lambda^{\mathcal E}_{mn}$. Applying $P_c^\dagger$ gives the first equation of (12). Applying $\langle u_m|$ gives the second, since $\langle u_m|L_nz_n\rangle = (\varepsilon_m-\varepsilon_n)\langle u_m|S|z_n\rangle = 0$. $\square$

**Lemma 7.** With $\Pi^F = f\langle\sum_n2\operatorname{Re}\langle z_n|r_n\rangle\rangle_k$,

$$Z^F = Z_s-\Pi^F-(V^{\mathcal E},N_x^\lambda)-f\Big\langle\sum_n\langle u_n|\mathcal X^\lambda u_n\rangle-\operatorname{tr}(\Lambda^{\mathcal E}S^\lambda)\Big\rangle_k = Z_s-\Pi^F-(V^{\mathcal E},N_0^\lambda)-fC. \tag{14}$$

*Proof.* Differentiate (11) in $\mathcal E$ at $\mathcal E = 0$. The ion-ion term is independent of the field and the ionic term gives $Z_s$. The first electronic term changes through the orbitals, by $2\operatorname{Re}\langle z_n|H_b^\lambda|u_n\rangle$, and through $V_{\rm eff}$ inside $(\partial_\lambda\hat O)[V_{\rm eff}]$, which by (13) contributes $(V^{\mathcal E},N_x^\lambda)$. The second term is linear in $\mathcal E$ and gives $\langle u_n|\mathcal X^\lambda u_n\rangle$ with zero-field orbitals. The third changes through $\Lambda$, by $\operatorname{tr}(\Lambda^{\mathcal E}S^\lambda)$, and through the orbitals in $S^\lambda_{nm}$; with $\Lambda$ diagonal at zero field the latter is $\sum_n\varepsilon_n2\operatorname{Re}\langle z_n|S^\lambda|u_n\rangle$, which enters with the sign opposite to the $H_b^\lambda$ term and completes $r_n$. This is the first form. For the second, split $\Lambda^{\mathcal E}$ by (12). The part $A$ combines with $\mathcal X^\lambda$ into $C$ by Lemma 5. For the potential part, (4) with $\Gamma_v^\lambda$ gives $(V^{\mathcal E},N_v^\lambda) = -f\langle\sum_{mn}\langle u_n|\hat O[V^{\mathcal E}]|u_m\rangle S^\lambda_{mn}\rangle_k$, so $+f\langle\operatorname{tr}(\hat O_{vv}S^\lambda)\rangle_k = -(V^{\mathcal E},N_v^\lambda)$, and $N_x^\lambda+N_v^\lambda = N_0^\lambda$. $\square$

In the first form of (14) two terms depend separately on the gauge. The program evaluates that form with an arbitrary anti-Hermitian occupied part added to $\partial_ku$ at each $k$, drawn from two different random seeds, and asserts that the results agree to $10^{-8}$.

## The theorem

**Theorem.** Under (A1) to (A4),

$$\Pi^P = \Pi^F+(V^{\mathcal E},N_0^\lambda), \tag{15}$$

and therefore the expression of Lemma 5 and the expression of Lemma 7 coincide, $Z^P = Z^F = -\partial^2F/\partial\lambda\,\partial\mathcal E$.

*Proof.* Both $y_n$ and $z_n$ lie in the range of $P_c$, so $\langle y_n|P_c^\dagger = \langle y_n|$ and $\langle z_n|P_c^\dagger = \langle z_n|$. Contracting (12) with $y_n$ and (9) with $z_n$ gives

$$\langle y_n|L_n|z_n\rangle = -\langle y_n|i\xi_n\rangle-\langle y_n|\hat O[V^{\mathcal E}]|u_n\rangle,\qquad \langle z_n|L_n|y_n\rangle = -\langle z_n|r_n\rangle-\langle z_n|\hat O[V^\lambda]|u_n\rangle.$$

Since $L_n$ is Hermitian, the left sides are complex conjugates and have the same real part. Take $2f\operatorname{Re}$, sum over $n$ and average over $k$. For Hermitian $\hat O$, $\operatorname{tr}\hat O(|y\rangle\langle u|+|u\rangle\langle y|) = 2\operatorname{Re}\langle y|\hat O|u\rangle$, so by (4) the potential terms are $(V^{\mathcal E},N_c^\lambda)$ and $(V^\lambda,N^{\mathcal E})$. Hence

$$\Pi^P+(V^{\mathcal E},N_c^\lambda) = \Pi^F+(V^\lambda,N^{\mathcal E}).$$

The symmetry of the kernel gives $(V^\lambda,N^{\mathcal E}) = (\mathcal KN^\lambda,N^{\mathcal E}) = (\mathcal KN^{\mathcal E},N^\lambda) = (V^{\mathcal E},N_c^\lambda)+(V^{\mathcal E},N_0^\lambda)$. The term $(V^{\mathcal E},N_c^\lambda)$ stands on both sides and cancels, which leaves (15). Substituting (15) into Lemma 5 yields the second form of (14). By definition $Z^F = -\partial_{\mathcal E}\partial_\lambda F$. $\square$

**Corollary (acoustic sum rule).** $\sum_sZ^P_s = 0$, that is $\sum_s(\Pi^P_s+fC_s) = fN_v$.

*Proof.* Move all atoms by $t$. The energy is invariant when the orbitals are translated with them, so the Wannier functions become $w_n(x-t)$. In $\langle w_n|\tilde x|w_n\rangle$ substitute $x\to x+t$: the plain term gains $t\int|w_n|^2$, the projections are unchanged, and $\tau\to\tau+t$ in (3) adds $t\sum q_{ij}c_i^*c_j$ over all cells. The two additions sum to $t\langle w_n|S|w_n\rangle = t$. Thus $dX/dt = N_v$, and neutrality gives $dp/dt = \sum_sZ_s-fN_v = 0$. By the chain rule $dp/dt = \sum_sZ_s^P$. $\square$

**Proposition (finite mesh).** Replace zone averages by $N_k^{-1}\sum_j$ and $X$ by $X_{N_k}$. If the zero-field state is a nondegenerate stationary point up to gauge and $\det M_j\neq0$ on every link, then $Z^P_{N_k} = Z^F_{N_k}$, however coarse the mesh. The condition on $M_j$ can fail on a coarse mesh even when there is a gap, and $X_{N_k}$ is then undefined; on a fine mesh it holds because $M_j\to1$. The stationarity condition is $HU_j+\mathcal E\mathcal G_j = SU_j\Lambda_j$ with

$$\mathcal G_j = \frac{i}{2b}\big[K_+U_{j+1}M_+^{-1}-K_-U_{j-1}M_-^{-1}\big],\qquad K_\pm = K(k_j,k_{j\pm1}),\quad M_\pm = U_j^\dagger K_\pm U_{j\pm1},$$

the multiplier is $\Lambda_j = U_j^\dagger HU_j$, and the force is (11) with this $\Lambda$ and with $\langle\sum_n\langle u_n|\mathcal X^\lambda u_n\rangle\rangle_k$ replaced by $X^\lambda_{N_k} = -(a/2\pi)\sum_j\operatorname{Im}\operatorname{tr}M_j^{-1}U_j^\dagger K^\lambda U_{j+1}$.

*Proof.* In a finite basis, and near a state with all $\det M_j\neq0$, $\mathcal L$ is a smooth function of finitely many variables, and nondegeneracy lets the implicit function theorem continue the stationary point smoothly in $(\lambda,\mathcal E)$. Stationarity gives $\partial_{\mathcal E}F = -p_{N_k}$ and $\partial_\lambda F = -\Phi_\lambda$, and the mixed derivatives of the smooth function $F(\lambda,\mathcal E)$ commute. For the gradient write $\operatorname{Im}\zeta = (\zeta-\zeta^*)/2i$. The bra $U_j^\dagger$ occurs in $\ln\det M_j = \ln\det M_+$ and in $(\ln\det M_{j-1})^* = \ln\det M_{j-1}^\dagger = \ln\det M_-$. With $\delta\ln\det M = \operatorname{tr}M^{-1}\delta M$, the coefficient of $\delta U_j^\dagger$ in $X_{N_k}$ is $-(a/2\pi)(1/2i) = ia/4\pi$ times the square bracket. The energy carries the weight $1/N_k$ per point, and $N_ka/4\pi = 1/2b$. Multiplying by $U_j^\dagger$ gives $U_j^\dagger\mathcal G_j = (i/2b)(1-1) = 0$, hence the form of $\Lambda_j$. The explicit derivative of $X_{N_k}$ follows from the same determinant rule. $\square$

Because $U^\dagger\mathcal G = 0$, the Hermitian operator $H+\mathcal E(\mathcal GU^\dagger S+SU\mathcal G^\dagger)$ maps $U$ to $HU+\mathcal E\mathcal G$, and the finite-field state is found by diagonalizing it repeatedly. The mesh formulas tend to the continuum ones. To first order in $\pm b$, $K_\pm U_{j\pm1} = SU\pm b\xi$ and $M_\pm^{-1} = 1\mp bU^\dagger\xi$, so each product is $SU\pm bP_c^\dagger\xi$ and $\mathcal G\to P_c^\dagger i\xi$, the source in (12). Likewise $U^\dagger K^\lambda U_{j+1} = (S^\lambda_{mn})+bU^\dagger(S^\lambda\partial_k+W^\lambda)U$; the zeroth-order trace is real, and $-\operatorname{Im}\zeta = \operatorname{Re}i\zeta$ turns the first-order term into $\operatorname{Re}[\sum\langle u|\mathcal X^\lambda u\rangle-\operatorname{tr}(AS^\lambda)]$, so $X^\lambda_{N_k}\to C$. The term $\operatorname{tr}(AS^\lambda)$, which the continuum form takes from the multiplier, comes on the mesh from the factor $M^{-1}$. At zero field the self-consistent orbitals depend on $N_k$ only through mesh sums of analytic periodic functions, so Lemma 3 gives $Z^P_{N_k}$ an expansion in even powers of $b$, and the Proposition transfers it to $Z^F_{N_k}$.

This part has proved that the polarization and force expressions for the Born charge coincide, and has established the acoustic sum rule and the equality on a finite mesh. What remains is to discuss the limits and extensions of the result, including what the equality cannot validate, and to test the formulas on a two-atom chain.
